In a cubic semiconductor such as InSb or GaAs the lowest conduction state at the zone centre is an orbitally nondegenerate function $S$ times a spinor, so the band edge is a doublet. The part of its effective Hamiltonian that is linear in a uniform field $\mathbf B$ is a Hermitian $2\times2$ matrix, and the most general such matrix is $c_iB_i+\tfrac12\mu_B\,g_{ij}\sigma_iB_j$ with real coefficients, where $\mu_B=e\hbar/2m_0$, the electron charge is $-e$ with $e>0$, $m_0$ is the free-electron mass, and repeated Cartesian indices are summed. Time reversal changes the sign of both $\boldsymbol\sigma$ and $\mathbf B$ and must leave the expression unchanged, which forces $c_i=0$. The crystal has twofold rotation axes along the cube edges. The rotation about $z$ reverses the $x$ and $y$ components of $\boldsymbol\sigma$ and $\mathbf B$ and keeps the $z$ components, so it removes $g_{xz},g_{zx},g_{yz},g_{zy}$, and the rotation about $x$ removes $g_{xy},g_{yx}$. The threefold axis along the body diagonal permutes $x,y,z$ cyclically and makes the three diagonal elements equal. The Zeeman term is therefore
$$H_Z=\tfrac12\,g\,\mu_B\,\boldsymbol\sigma\cdot\mathbf B ,$$
with a single number $g$, and the energy of the spin along $\mathbf B$ minus that of the spin against $\mathbf B$ is $g\mu_BB$.

Dimensions restrict $g$ further. Suppose the doublet is coupled only to the valence states below it, a quartet at depth $E_g$ and a doublet at depth $E_g+\Delta$, by a matrix element $Pk$, where $P$ has units of J m. The second-order shift is $P^2$ times two wave-vector components divided by an energy denominator. At the band edge the only length available to fix the wave vector is the magnetic length $\ell$, with $\ell^2=\hbar/eB$. In terms of the Kane energy $E_P=2m_0P^2/\hbar^2$,
$$\frac{P^2}{\ell^2}=\frac{\hbar^2E_P}{2m_0}\,\frac{eB}{\hbar}=E_P\,\mu_BB. \tag{1}$$
Hence $g-g_0=E_P\,[\alpha/E_g+\beta/(E_g+\Delta)]$ with pure numbers $\alpha,\beta$, where $g_0$ is the free-electron value. If the spin-orbit splitting $\Delta$ vanishes, spin enters the Hamiltonian only through the bare Zeeman term and $g=g_0$, which requires $\beta=-\alpha$. The result must have the form $g=g_0+\alpha E_P\Delta/[E_g(E_g+\Delta)]$, and what remains is the value and the sign of $\alpha$. Throughout, $g_0$ is set to 2; the true magnitude is 2.002319, and the difference simply adds to the final $g$.

The one-electron Hamiltonian in the periodic potential energy $V(\mathbf r)$ is
$$H=\frac{\boldsymbol\pi^2}{2m_0}+V+\frac{\hbar}{4m_0^2c^2}\,\boldsymbol\sigma\cdot(\nabla V\times\boldsymbol\pi)+\frac{g_0}{2}\mu_B\,\boldsymbol\sigma\cdot\mathbf B,\qquad \boldsymbol\pi=\mathbf p+e\mathbf A ,$$
with $\mathbf p=-i\hbar\nabla$ and $\mathbf B=\nabla\times\mathbf A$. The components of $\boldsymbol\pi$ do not commute. Since $[p_x,p_y]=0$ and $[A_x,A_y]=0$, only the cross terms survive, and $[p_a,f]=-i\hbar\,\partial_af$ for any function $f(\mathbf r)$ gives
$$[\pi_x,\pi_y]=e[p_x,A_y]+e[A_x,p_y]=-i\hbar e\,\partial_xA_y+i\hbar e\,\partial_yA_x=-i\hbar eB_z .$$
With the operator $\mathbf k=\boldsymbol\pi/\hbar=-i\nabla+e\mathbf A/\hbar$ this reads $[k_x,k_y]=-ieB_z/\hbar$, and cyclically for the other pairs. The $z$ component of the operator product $\mathbf k\times\mathbf k$ is $k_xk_y-k_yk_x$, the same commutator, so the three relations combine into
$$\mathbf k\times\mathbf k=-\frac{ie}{\hbar}\,\mathbf B, \tag{2}$$
which holds in every gauge.

Let $u_n(\mathbf r)$ be the lattice-periodic eigenfunctions of $p^2/2m_0+V$, with energies $\epsilon_n$, chosen real and normalized in a cell, each multiplied by a spinor $\uparrow$ or $\downarrow$; the index $n$ includes the spin. Write the wave function as $\psi=\sum_nF_n(\mathbf r)u_n(\mathbf r)$. The product rule gives $\pi_a(Fu)=u\,\hbar k_aF+F\,p_au$, where the multiplicative term $eA_a$ has been assigned to the envelope $F$. Applying the rule twice,
$$\pi_a\pi_a(Fu)=u\,\hbar^2k_ak_aF+2\,(p_au)(\hbar k_aF)+F\,p_ap_au .$$
The last term joins $V$ to give $\epsilon_nF_nu_n$. The function $p_au_n$ is periodic, so it can be expanded in the complete set as $\sum_mu_m\,(p_a)_{mn}$ with $(p_a)_{mn}=\langle u_m|p_a|u_n\rangle$. The spin-orbit term splits in the same way into a part where $\mathbf p$ acts on $u_n$, with matrix $(H_{so})_{mn}$, and a part where $\hbar\mathbf k$ acts on the envelope. The second part is a relativistic correction to the interband velocity, smaller than $(p_a)_{mn}/m_0$ by the ratio of an atomic energy to $m_0c^2$, and it is dropped. Collecting the coefficient of each $u_m$ in $(H-E)\psi$,
$$\sum_n\Big[\Big(\epsilon_m+\frac{\hbar^2k^2}{2m_0}\Big)\delta_{mn}+\frac{g_0}{2}\mu_B\,\boldsymbol\sigma_{mn}\cdot\mathbf B+(H_{so})_{mn}+\frac{\hbar}{m_0}(p_a)_{mn}\,k_a\Big]F_n=E\,F_m. \tag{3}$$
If these equations hold for every $m$, then $\psi$ solves the Schrödinger equation. They have the form of the ordinary $\mathbf k\cdot\mathbf p$ equations with the wave vector replaced by the noncommuting operator of (2). The solutions of interest vary on the scale $\ell$, which is $2.566\times10^{-8}$ m at 1 T and thus much longer than a lattice constant, so $k$ is small and only the bands nearest in energy mix strongly. The Kane model keeps eight functions: $S$ and the three valence functions $X,Y,Z$, each with two spins. Discarding all other bands is the main approximation of the derivation.

The matrices in (3) follow from the point group $T_d$ of the zinc-blende lattice, under which $S$ is invariant and $X,Y,Z$ transform as the coordinates. In the diamond lattice of Ge, whose group contains $T_d$, the functions of type $xyz$ and $yz,zx,xy$ have exactly these properties under $T_d$, so the same arguments apply. A matrix element carrying Cartesian labels survives the three twofold rotations only if each rotation reverses an even number of labels. With one label this is impossible, so $\langle S|p_a|S\rangle=0$. With two labels they must be equal, and the threefold axis makes the three elements equal. Since $S$ and $X$ are real and $p_a=-i\hbar\partial_a$, the element is imaginary, which defines a real $P$:
$$\langle S|p_a|b\rangle=\frac{im_0P}{\hbar}\,\delta_{ab},\qquad \langle b|p_a|S\rangle=-\frac{im_0P}{\hbar}\,\delta_{ab},$$
where $|b\rangle$ with $b=x,y,z$ stands for $X,Y,Z$. With three labels all three must differ (for $xxx$ and $xxy$ the rotation about $z$ reverses three labels, for $xxz$ the rotation about $x$ reverses one). The element $M=\langle X|p_z|Y\rangle$ is imaginary, so Hermiticity gives $\langle Y|p_z|X\rangle=M^*=-M$, while the mirror $x\leftrightarrow y$ gives $\langle Y|p_z|X\rangle=M$. Thus $M=0$, and $\mathbf p$ has no elements inside the valence block. The $\mathbf k\cdot\mathbf p$ term is then
$$H_{S,a}=iPk_a,\qquad H_{a,S}=-iPk_a, \tag{4}$$
times the unit matrix in spin.

The orbital factor of $H_{so}$ is the axial vector $\mathbf w=\nabla V\times\mathbf p$, Hermitian and imaginary. Its expectation in $S$ has one label and vanishes. Between $S$ and $X$ the rotations allow only $w_x$, but the mirror $y\leftrightarrow z$ leaves $S$ and $X$ unchanged and reverses $w_x=\partial_yV\,p_z-\partial_zV\,p_y$, so this element vanishes too. In the valence block $\langle a|w_c|b\rangle$ needs three different labels, is the same for cyclic permutations, and is antisymmetric in $a,b$ because an imaginary Hermitian matrix is antisymmetric. It is therefore proportional to $\epsilon_{cab}$, and $H_{so}=\lambda\,\mathbf L\cdot\boldsymbol\sigma$ with a real constant $\lambda$ and
$$(L_c)_{ab}=-i\epsilon_{cab}. \tag{5}$$
These are the matrices of the dimensionless angular momentum $\mathbf r\times\mathbf p/\hbar$ on the functions $x,y,z$: $L_zx=-i(x\partial_y-y\partial_x)x=iy$, so $(L_z)_{yx}=i=-i\epsilon_{zyx}$, and likewise $L_zy=-ix$. Their algebra follows from the contraction of two $\epsilon$ symbols:
$$(L_aL_b)_{ij}=-\epsilon_{aik}\epsilon_{bkj}=\epsilon_{aik}\epsilon_{bjk}=\delta_{ab}\delta_{ij}-\delta_{aj}\delta_{ib}.$$
Summing over $a=b$ gives $(\mathbf L^2)_{ij}=3\delta_{ij}-\delta_{ij}=2\delta_{ij}$. Subtracting the expression with $a,b$ exchanged gives $[L_a,L_b]_{ij}=\delta_{ai}\delta_{bj}-\delta_{aj}\delta_{bi}=\epsilon_{abc}\epsilon_{cij}=i\epsilon_{abc}(L_c)_{ij}$, which is $\mathbf L\times\mathbf L=i\mathbf L$. With $\sigma_a\sigma_b=\delta_{ab}+i\epsilon_{abc}\sigma_c$,
$$(\mathbf L\cdot\boldsymbol\sigma)^2=\mathbf L^2+i\boldsymbol\sigma\cdot(\mathbf L\times\mathbf L)=2-\mathbf L\cdot\boldsymbol\sigma. \tag{6}$$
The eigenvalues obey $\xi^2+\xi-2=0$, so $\xi=+1$ or $\xi=-2$. The $6\times6$ matrix is traceless because each $\sigma_c$ is, so the multiplicities satisfy $n_1-2n_2=0$ and $n_1+n_2=6$: four states with $\xi=+1$, the $j=3/2$ quartet of heavy and light holes, and two with $\xi=-2$, the $j=1/2$ split-off doublet. Put the zero of energy at the $S$ level, the quartet at $-E_g$ and the doublet at $-E_g-\Delta$. Then $\epsilon_p+\lambda=-E_g$ and $\epsilon_p-2\lambda=-E_g-\Delta$, where $\epsilon_p$ is the valence energy without spin-orbit coupling, so $\lambda=\Delta/3$ and
$$H_v=-E_g-\frac{\Delta}{3}+\frac{\Delta}{3}\,\mathbf L\cdot\boldsymbol\sigma .$$
The gap $E_g$ is measured to the quartet, the top of the valence band, and not to the centre of gravity $\epsilon_p$. The projector on each level is the linear function of $\mathbf L\cdot\boldsymbol\sigma$ that equals one on that eigenvalue and zero on the other:
$$\Pi_{3/2}=\frac{2+\mathbf L\cdot\boldsymbol\sigma}{3},\qquad\Pi_{1/2}=\frac{1-\mathbf L\cdot\boldsymbol\sigma}{3}. \tag{7}$$

Let $F_c$ be the two-component conduction envelope and $F_a$, $a=x,y,z$, the three two-component valence envelopes, and let $W=\hbar^2k^2/2m_0+\tfrac12g_0\mu_B\boldsymbol\sigma\cdot\mathbf B$ denote the bare terms, which appear in both diagonal blocks. Equations (3) and (4) become
$$(E-W)F_c=iP\,k_aF_a,\qquad [(E-H_v-W)F]_a=-iP\,k_aF_c .$$
For $E$ near the conduction edge and envelopes of small $k$ the operator in the second equation can be inverted. Solving for $F_a$, inserting in the first equation and using $(iP)(-iP)=P^2$,
$$EF_c=\Big[W+P^2\,k_a\big[(E-H_v-W)^{-1}\big]_{ab}\,k_b\Big]F_c .$$
The order of the factors is fixed by this elimination: $k_a$ stands on the left with the row index and $k_b$ on the right with the column index. Define $G(E)=(E-H_v)^{-1}$, which by the spectral decomposition of $H_v$ is
$$G(E)=\frac{\Pi_{3/2}}{E+E_g}+\frac{\Pi_{1/2}}{E+E_g+\Delta},$$
and expand $(E-H_v-W)^{-1}=G+GWG+\dots$. For the low Landau levels $k^2\sim1/\ell^2$ is of order $B$, and so is $W$. The term $P^2kGk$ is of order $B$ and the term $P^2kGWGk$ is of order $B^2$. The energy $E$ is itself of order $B$, so replacing $G(E)$ by $G(0)$ also changes the result only at order $B^2$. It is convenient to drop $W$ in the valence block now and to keep $E$ in the denominators a little longer:
$$H_{\rm eff}(E)=W+P^2\,k_a\,G_{ab}(E)\,k_b. \tag{8}$$
Inserting (7), $G$ separates into a scalar and a spin-orbit part,
$$G_{ab}(E)=\gamma_0\,\delta_{ab}+\gamma_1\,(\mathbf L\cdot\boldsymbol\sigma)_{ab},$$
$$\gamma_0=\frac13\Big[\frac{2}{E+E_g}+\frac{1}{E+E_g+\Delta}\Big],\qquad\gamma_1=\frac13\Big[\frac{1}{E+E_g}-\frac{1}{E+E_g+\Delta}\Big].$$

The elements $G_{ab}$ are constant spin matrices and commute with $\mathbf k$, so (8) contains the operator products $k_ak_b=\tfrac12\{k_a,k_b\}+\tfrac12[k_a,k_b]$. The scalar part of $G$ is symmetric in $a,b$ and gives $P^2\gamma_0k^2=(\hbar^2k^2/2m_0)\,E_P\gamma_0$, which joins the bare kinetic energy. The spin-orbit part is antisymmetric in $a,b$ by (5), so it annihilates the anticommutator and selects the commutator:
$$k_a\,(\mathbf L\cdot\boldsymbol\sigma)_{ab}\,k_b=-i\sigma_c\,\epsilon_{cab}\,k_ak_b=-i\,\boldsymbol\sigma\cdot(\mathbf k\times\mathbf k)=-i\Big(-\frac{ie}{\hbar}\Big)\boldsymbol\sigma\cdot\mathbf B=-\frac{e}{\hbar}\,\boldsymbol\sigma\cdot\mathbf B. \tag{9}$$
The minus sign is the product $(-i)(-i)$, one factor from the angular-momentum matrices and one from the commutator of the kinetic momenta. At zero field this term is absent: the zero-field conduction dispersion that follows from (8) depends on $k^2$ only, and substituting $\mathbf k\to-i\nabla+e\mathbf A/\hbar$ in that dispersion, after the elimination, yields the right Landau ladder and the wrong value $g=g_0$. The substitution has to be made before the valence states are eliminated. With $P^2e/\hbar=E_P\mu_B$, as in (1),
$$H_{\rm eff}(E)=\frac{\hbar^2k^2}{2m_0}\,(1+E_P\gamma_0)+\Big(\frac{g_0}{2}-E_P\gamma_1\Big)\mu_B\,\boldsymbol\sigma\cdot\mathbf B. \tag{10}$$
Comparison with $\hbar^2k^2/2m^*+\tfrac12g\mu_B\boldsymbol\sigma\cdot\mathbf B$ gives $m_0/m^*=1+E_P\gamma_0$ and $g=g_0-2E_P\gamma_1$; the factor 2 arises because the coefficient of $\mu_B\boldsymbol\sigma\cdot\mathbf B$ is $g/2$. At $E=0$,
$$\frac{m_0}{m^*}=1+\frac{E_P}{3}\Big[\frac{2}{E_g}+\frac{1}{E_g+\Delta}\Big]=1+\frac{E_P\,(3E_g+2\Delta)}{3E_g(E_g+\Delta)}, \tag{11}$$
and, since $1/E_g-1/(E_g+\Delta)=\Delta/[E_g(E_g+\Delta)]$,
$$g=g_0-\frac{2E_P}{3}\,\frac{\Delta}{E_g\,(E_g+\Delta)}. \tag{12}$$
This is the Roth formula, with $\alpha=-2/3$ in the form anticipated above. It is isotropic, as the symmetry argument requires. The sign of the correction relative to $g_0$ does not depend on the sign of the carrier charge, because reversing the charge reverses both the bare Zeeman term and the commutator (2). Using $\mathbf p-e\mathbf A$ with $e>0$ together with the electron's Zeeman term $+\tfrac12g_0\mu_B\boldsymbol\sigma\cdot\mathbf B$ is inconsistent and produces $g=g_0+2E_P\gamma_1$, with the correction reversed in sign.

The eight-band model has now given the band-edge mass (11) and the Roth formula (12), with the correction to $g_0$ traced to the noncommuting components of $\mathbf k$. What remains is to relate $g$ to the mass, resolve the correction by valence band, follow the levels to finite field, and test the formula with numbers for InSb, GaAs and Ge.
